# Harmonic face permeances for steady gas flux through laminates: verification in Python

```python
"""Steady gas flux through a laminate, discretised in gas activity.

Result under test: with cell faces on the layer interfaces, the face permeance
    G = 1 / (h_l/(2 P_l) + h_r/(2 P_r))
gives the exact steady flux J = (a_in - a_out) / sum(L/P) and exact activities
at cell centres. The arithmetic mean with the same width weights gives too
large a flux; other arithmetic means may err either way on uneven meshes.

Symbols: L layer thickness, h cell width, P = D*S permeability, D diffusivity,
S solubility, a activity (partial pressure in bar), R total resistance.
Example units: um, day, bar, cm3(STP) of gas, m2 of film.
Since 1 m2 um = 1 cm3, S in cm3(STP)/(cm3 bar) times D in um2/day gives P in
cm3(STP) um/(m2 day bar).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import ellipkm1


def make_cells(L, values, counts):
    """Cell widths and cell values, with interfaces on cell faces."""
    return np.repeat(L / counts, counts), np.repeat(values, counts)


def permeances(h, P, mean):
    """Permeances of all faces, including the two outer half-cells."""
    hl, hr, pl, pr = h[:-1], h[1:], P[:-1], P[1:]
    distance = (hl + hr) / 2
    if mean == "harmonic":
        inner = 1 / (hl / (2 * pl) + hr / (2 * pr))
    elif mean == "weighted":
        inner = (hl * pl + hr * pr) / (hl + hr) / distance
    elif mean == "unweighted":
        inner = (pl + pr) / 2 / distance
    elif mean == "interpolated":
        inner = (hr * pl + hl * pr) / (hl + hr) / distance
    else:
        raise ValueError(mean)
    return np.concatenate(([2 * P[0] / h[0]], inner, [2 * P[-1] / h[-1]]))


def solve_cells(h, P, a_in, a_out, mean="harmonic"):
    """Tridiagonal steady solve: cell activities and downstream flux."""
    G = permeances(h, P, mean)
    band = np.zeros((3, len(h)))
    band[0, 1:] = -G[1:-1]
    band[1] = G[:-1] + G[1:]
    band[2, :-1] = -G[1:-1]
    rhs = np.zeros(len(h))
    rhs[0] += G[0] * a_in
    rhs[-1] += G[-1] * a_out
    a = solve_banded((1, 1), band, rhs)
    return a, G[-1] * (a[-1] - a_out)


def match_layers(L, P, a_in, a_out):
    """Continuous problem: one straight line per layer, joined by continuity
    of activity and flux. Returns flux and activities at layer boundaries."""
    n = len(L)
    A, b = np.zeros((2 * n, 2 * n)), np.zeros(2 * n)
    A[0, 0], b[0] = 1, a_in
    for k in range(n - 1):
        A[2 * k + 1, [2 * k, 2 * k + 1, 2 * k + 2]] = 1, L[k], -1
        A[2 * k + 2, [2 * k + 1, 2 * k + 3]] = P[k], -P[k + 1]
    A[-1, [2 * n - 2, 2 * n - 1]], b[-1] = (1, L[-1]), a_out
    line = np.linalg.solve(A, b)
    return -P[0] * line[1], np.append(line[0::2], a_out)


def lost_resistance(h, P):
    """Derived resistance lost by the width-weighted arithmetic mean."""
    hl, hr, pl, pr = h[:-1], h[1:], P[:-1], P[1:]
    return np.sum(hl * hr * (pl - pr)**2
                  / (2 * pl * pr * (hl * pl + hr * pr)))


def time_lag(L, P, S):
    """R * integral of S w (1-w), w = upstream share of the resistance."""
    R = np.sum(L / P)
    w = np.concatenate(([0], np.cumsum(L / P))) / R
    u, v = w[:-1], w[1:]
    return R * np.sum(S * L * ((u + v) / 2 - (u*u + u*v + v*v) / 3))


def marched_lag(L, P, S, counts, dt=0.1, steps=3000):
    """Time lag from implicit marching of an initially empty laminate."""
    h, p = make_cells(L, P, counts)
    s = np.repeat(S, counts)
    G = permeances(h, p, "harmonic")
    K = (np.diag(G[:-1] + G[1:]) - np.diag(G[1:-1], 1)
         - np.diag(G[1:-1], -1))
    inverse = np.linalg.inv(np.diag(s * h / dt) + K)
    a, source, released = np.zeros(len(h)), np.zeros(len(h)), 0.0
    source[0] = G[0]
    for _ in range(steps):
        a = inverse @ (s * h / dt * a + source)
        released += dt * G[-1] * a[-1]
    return steps * dt - released / (G[-1] * a[-1])


# ---------- tests on random laminates ----------
rng = np.random.default_rng(4)
for _ in range(100):
    n = rng.integers(2, 6)
    L, P = rng.uniform(0.2, 2, n), 10**rng.uniform(-1, 1, n)
    counts = rng.integers(1, 7, n)
    h, p = make_cells(L, P, counts)
    J_ref, a_ref = match_layers(L, P, 1.0, 0.2)
    a, J = solve_cells(h, p, 1.0, 0.2)
    centres = np.cumsum(h) - h / 2
    a_line = np.interp(centres, np.append(0, np.cumsum(L)), a_ref)
    assert abs(J / J_ref - 1) < 1e-10
    assert np.max(abs(a - a_line)) < 1e-10
    assert abs(J_ref * np.sum(L / P) / 0.8 - 1) < 1e-10
    J_w = solve_cells(h, p, 1.0, 0.2, "weighted")[1]
    assert J_w > J_ref
    assert abs((0.8 / J_ref - 0.8 / J_w) / lost_resistance(h, p) - 1) < 1e-6

# first-order error of the arithmetic mean in the total resistance
L3, P3 = np.array([1.0, 0.5, 2.0]), np.array([3.0, 0.2, 1.0])
S3 = np.array([0.5, 2.0, 1.0])
R3 = 1 / match_layers(L3, P3, 1.0, 0.0)[0]
errors = []
for m in (1, 2):
    h, p = make_cells(L3, P3, np.array([10, 5, 20]) * m)
    errors.append(R3 - 1 / solve_cells(h, p, 1.0, 0.0, "weighted")[1])
assert abs(errors[0] / errors[1] - 2) < 1e-6

# which face means overestimate: criterion against solved two-cell fluxes
seen = set()
for _ in range(400):
    h, p = 10**rng.uniform(-2, 0, 2), 10**rng.uniform(-1, 1, 2)
    J_ref = match_layers(h, p, 1.0, 0.0)[0]
    p_lin = (h[1] * p[0] + h[0] * p[1]) / h.sum()
    for mean, X in (("unweighted", p.mean()), ("interpolated", p_lin)):
        J = solve_cells(h, p, 1.0, 0.0, mean)[1]
        margin = X * p_lin / (p[0] * p[1]) - 1
        if abs(margin) > 1e-6:
            assert (J > J_ref) == (margin > 0)
            seen.add((mean, bool(margin > 0)))
assert len(seen) == 4      # both means err in both directions

# time lag: marching converges to the formula with second-order error
lag3 = time_lag(L3, P3, S3)
lag_err = [marched_lag(L3, P3, S3, np.array([10, 5, 20]) * m) - lag3
           for m in (1, 2)]
assert abs(lag_err[1] / lag3) < 5e-3
assert abs(lag_err[0] / lag_err[1] - 4) < 0.01

# disc access permeance 4 P r: the flux density 1/(2 pi sqrt(1-rho^2)),
# total 1, must give activity 1/4 all over a unit disc when P = 1


def disc_activity(s):
    def ring(theta):
        rho = np.sin(theta)
        m1 = max(((rho - s) / (rho + s))**2, 1e-30)
        return rho * ellipkm1(m1) / (np.pi**2 * (rho + s))
    split = np.arcsin(s)
    return quad(ring, 0, split)[0] + quad(ring, split, np.pi / 2)[0]


for s in (0.2, 0.6, 0.9):
    assert abs(disc_activity(s) - 0.25) < 1e-6

# ---------- example: PET / silicon oxide / polyethylene, oxygen ----------
names = ["PET", "oxide", "PE"]
L = np.array([12.0, 0.05, 50.0])            # um
P = np.array([1300.0, 0.08, 1.8e5])         # cm3 um/(m2 day bar), rough
S = np.array([0.08, 0.01, 0.045])           # cm3/(cm3 bar), rough
D = P / S                                   # um2/day
a_in, a_out = 0.21, 0.0
resist = L / P
R = resist.sum()
J_exact, a_bound = match_layers(L, P, a_in, a_out)
assert abs(J_exact * R / a_in - 1) < 1e-9
mol_per_cm3 = 1e-6 * constants.atm / (constants.R * constants.zero_Celsius)

print("Units: P cm3(STP) um/(m2 day bar); J cm3(STP)/(m2 day)")
for k, name in enumerate(names):
    print(f"{name}: L={L[k]:g} um, P={P[k]:g}, S={S[k]:g} cm3/(cm3 bar)")
    print(f"  D={D[k]/constants.day:.3g} um2/s, "
          f"L/P={resist[k]:.4g} m2 day bar/cm3")
print(f"outer activities: {a_in:g} and {a_out:g}")
print(f"total R = {R:.5f} m2 day bar/cm3")
print(f"polymer share of R = {100*(1-resist[1]/R):.2f} %")
print(f"exact J = {J_exact:.5f}")
print(f"exact J = {J_exact*mol_per_cm3/constants.day:.3e} mol/(m2 s)")
print(f"activity at PET/oxide = {a_bound[1]:.5f}")
print(f"activity at oxide/PE = {a_bound[2]:.3e}")

print("Uniform mesh, n cells in oxide: J harmonic, J arithmetic, ratio")
for n in (1, 2, 5, 10):
    counts = np.rint(L / L[1] * n).astype(int)
    h, p = make_cells(L, P, counts)
    J_h = solve_cells(h, p, a_in, a_out)[1]
    J_a = solve_cells(h, p, a_in, a_out, "weighted")[1]
    # 1e-6 allows for rounding with large permeability contrast, many cells
    assert abs(J_h / J_exact - 1) < 1e-6
    assert abs(J_a * (R - lost_resistance(h, p)) / a_in - 1) < 1e-6
    if n > 1:
        assert abs(J_a / J_exact * (n - 1) / n - 1) < 0.05
    else:
        assert J_a > 10 * J_exact
    print(f"  n={n}, {len(h)} cells: {J_h:.5f}, {J_a:.5f}, "
          f"{J_a/J_exact:.4f}")

print("One cell per layer: J and J/J_exact by face mean")
one_cell = {}
for mean in ("harmonic", "weighted", "unweighted", "interpolated"):
    one_cell[mean] = solve_cells(L, P, a_in, a_out, mean)[1]
    print(f"  {mean}: {one_cell[mean]:.5f}, {one_cell[mean]/J_exact:.4f}")
assert abs(one_cell["harmonic"] / J_exact - 1) < 1e-9
assert one_cell["weighted"] > J_exact > one_cell["interpolated"]

h2, p2 = np.array([1.0, 0.02]), np.array([10.0, 1.0])
J2 = match_layers(h2, p2, 1.0, 0.0)[0]
J2_u = solve_cells(h2, p2, 1.0, 0.0, "unweighted")[1]
assert J2_u < J2
print("Two-cell model, h=(1, 0.02), P=(10, 1), dimensionless:")
print(f"  exact J={J2:.4f}, unweighted mean J={J2_u:.4f}")

print("Misaligned uniform mesh: J/J_exact, centre P / cell-resistance P")
edges = np.append(0, np.cumsum(L))
for N in (500, 1000):
    faces = np.linspace(0, edges[-1], N + 1)
    h = np.diff(faces)
    p_centre = P[np.searchsorted(edges[1:], faces[:-1] + h / 2)]
    cumulative = np.interp(faces, edges, np.append(0, np.cumsum(resist)))
    p_cell = h / np.diff(cumulative)
    r_centre = solve_cells(h, p_centre, a_in, a_out)[1] / J_exact
    r_cell = solve_cells(h, p_cell, a_in, a_out)[1] / J_exact
    assert abs(r_centre - 1) > 0.1 and abs(r_cell - 1) < 1e-6
    print(f"  {N} cells, h={h[0]:.5f} um, oxide cells="
          f"{np.sum(p_centre == P[1])}: {r_centre:.4f} / {r_cell:.6f}")

J_conc = solve_cells(L, D, S[0] * a_in, S[-1] * a_out)[1]
J_false = solve_cells(L, D, S[0] * a_in, S[-1] * a_in)[1]
J_equal = solve_cells(L, P, a_in, a_in)[1]
assert abs(J_equal) < 1e-8 and abs(J_false) > 0.1
assert abs(J_conc / J_exact - 1) > 0.1
print(f"Concentration taken continuous: J = {J_conc:.4f}")
print(f"  same, activity {a_in:g} on both sides: J = {J_false:.4f}")

# ---------- sizes of neglected effects ----------
radius, per_mm2 = 0.5, 100.0                # um, pinholes per mm2
hole = 1 / (1 / (4 * P[0] * radius) + 1 / (4 * P[2] * radius)
            + L[1] / (np.pi * radius**2 * P[2]))
oxide_permeance = P[1] / L[1]
extra = per_mm2 * 1e-6 * hole
density_all = oxide_permeance / hole        # per um2
print(f"Oxide permeance = {oxide_permeance:.3f} cm3/(m2 day bar)")
print(f"Pinholes, radius {radius:g} um, filled with PE, {per_mm2:g} per mm2:")
print(f"  added permeance = {extra:.3f} cm3/(m2 day bar), "
      f"{100*extra/oxide_permeance:.1f} % of oxide")
print(f"  density to carry all oxide flux (half-space estimate) = {density_all*1e6:.0f} per mm2")
print(f"  their mean spacing = {density_all**-0.5:.1f} um")
E_act, T1, T2 = 0.30, 296.0, 306.0          # eV, K, K; rough, all layers
k_eV = constants.k / constants.e
warm = np.exp(E_act / k_eV * (1 / T1 - 1 / T2))
print(f"Warming {T1:g} to {T2:g} K, E={E_act:.2f} eV: J times {warm:.3f}")
lag = time_lag(L, P, S)
print(f"Start-up time lag = {lag*24*60:.2f} min")
print("Test laminate L=(1,0.5,2), P=(3,0.2,1), S=(0.5,2,1), dimensionless:")
print(f"  lag={lag3:.5f}, scheme errors={lag_err[0]:.2e}, {lag_err[1]:.2e}")
print("OK")
```

Output:

```
Units: P cm3(STP) um/(m2 day bar); J cm3(STP)/(m2 day)
PET: L=12 um, P=1300, S=0.08 cm3/(cm3 bar)
  D=0.188 um2/s, L/P=0.009231 m2 day bar/cm3
oxide: L=0.05 um, P=0.08, S=0.01 cm3/(cm3 bar)
  D=9.26e-05 um2/s, L/P=0.625 m2 day bar/cm3
PE: L=50 um, P=180000, S=0.045 cm3/(cm3 bar)
  D=46.3 um2/s, L/P=0.0002778 m2 day bar/cm3
outer activities: 0.21 and 0
total R = 0.63451 m2 day bar/cm3
polymer share of R = 1.50 %
exact J = 0.33096
exact J = 1.709e-10 mol/(m2 s)
activity at PET/oxide = 0.20694
activity at oxide/PE = 9.193e-05
Uniform mesh, n cells in oxide: J harmonic, J arithmetic, ratio
  n=1, 1241 cells: 0.33096, 21.95125, 66.3250
  n=2, 2482 cells: 0.33096, 0.65210, 1.9703
  n=5, 6205 cells: 0.33096, 0.41215, 1.2453
  n=10, 12410 cells: 0.33096, 0.36712, 1.1093
One cell per layer: J and J/J_exact by face mean
  harmonic: 0.33096, 1.0000
  weighted: 21.99560, 66.4590
  unweighted: 14.68430, 44.3682
  interpolated: 0.16874, 0.5098
Two-cell model, h=(1, 0.02), P=(10, 1), dimensionless:
  exact J=8.3333, unweighted mean J=6.5476
Misaligned uniform mesh: J/J_exact, centre P / cell-resistance P
  500 cells, h=0.12410 um, oxide cells=0: 66.5270 / 1.000000
  1000 cells, h=0.06205 um, oxide cells=1: 0.8082 / 1.000000
Concentration taken continuous: J = 2.3997
  same, activity 0.21 on both sides: J = 1.0499
Oxide permeance = 1.600 cm3/(m2 day bar)
Pinholes, radius 0.5 um, filled with PE, 100 per mm2:
  added permeance = 0.258 cm3/(m2 day bar), 16.1 % of oxide
  density to carry all oxide flux (half-space estimate) = 620 per mm2
  their mean spacing = 40.1 um
Warming 296 to 306 K, E=0.30 eV: J times 1.469
Start-up time lag = 6.85 min
Test laminate L=(1,0.5,2), P=(3,0.2,1), S=(0.5,2,1), dimensionless:
  lag=2.48467, scheme errors=4.66e-03, 1.17e-03
OK
```
